# Impurity ceiling from residual gas in silicon molecular-beam epitaxy

## Problem

A silicon (001) crystal grows by molecular-beam epitaxy at one monolayer per second. The chamber also holds residual gas at a partial pressure of $10^{-9}$ Torr and a temperature of 300 K. The substrate is at 800 K.

(a) Suppose that every residual molecule that strikes the surface stays there and is buried. How many foreign molecules enter the crystal per lattice site, and what concentration is that? Take carbon monoxide first, then compare hydrogen, water and carbon dioxide.

(b) How does the answer change if a molecule sticks with a probability below one, or can desorb before it is buried?

(c) What would be needed to keep the contamination at $10^{16}$ cm$^{-3}$, and what happens if growth pauses for 60 s?

## Conventions

The algebra is in atomic units, with temperature written as an energy, $\tau=k_BT$. Neither $\hbar$ nor the electron charge enters the relations below, so they keep the same form in SI units.

The pressure $P$ belongs to the residual gas alone; the silicon beam is not part of it. The gas is ideal and has a Maxwell velocity distribution. One monolayer is one (001) atomic plane, and the growth rate $R$ is the number of silicon atoms added per surface site per second. Contamination is counted in molecules unless atoms are named.

## Solution to (a): the arrival rate

Let $z$ point from the gas towards the surface, let $m$ be the molecular mass and $n$ the number density of the gas. After integration over the two velocity components parallel to the surface, the density of molecules per unit of $v_z$ is

$$
g(v_z)=n\sqrt{\frac{\alpha}{\pi}}\,e^{-\alpha v_z^2},\qquad \alpha=\frac{m}{2\tau}.
$$

The prefactor makes the integral over all $v_z$ equal to $n$.

The density must be expressed through the pressure. Consider a wall that reflects the molecules. Those with normal velocity $v_z>0$ arrive at the rate $v_z\,g(v_z)\,dv_z$ per unit area, and each transfers momentum $2mv_z$. Hence

$$
P=2m\int_0^\infty v_z^2\,g(v_z)\,dv_z
=2mn\sqrt{\frac{\alpha}{\pi}}\;\frac{\sqrt{\pi}}{4\alpha^{3/2}}
=\frac{mn}{2\alpha}=n\tau .
$$

The arrival rate per unit area contains one power of $v_z$ fewer:

$$
F=\int_0^\infty v_z\,g(v_z)\,dv_z
=n\sqrt{\frac{\alpha}{\pi}}\;\frac{1}{2\alpha}
=\frac{n}{2\sqrt{\pi\alpha}}
=n\sqrt{\frac{\tau}{2\pi m}} .
$$

Inserting $n=P/\tau$ gives

$$
F=\frac{P}{\sqrt{2\pi m\tau}} .
$$

A surface that captures molecules does not send them back, so the gas just in front of it is not in full equilibrium. This does not alter $F$, provided that the incoming half of the distribution is still supplied by a gas in equilibrium with the chamber walls. $P$ is the pressure of that gas. The temperature in $F$ is likewise that of the gas, not that of the substrate.

For carbon monoxide, $m=28.01$ u. At 300 K the density is $n=3.219\times10^{7}$ cm$^{-3}$, and the factor $\sqrt{\tau/2\pi m}$ is about 119 m/s, or $1.19\times10^4$ cm/s. Therefore

$$
F=(3.219\times10^{7})(1.19\times10^{4})
\approx3.83\times10^{11}\ \text{cm}^{-2}\,\text{s}^{-1}.
$$

## Solution to (a): from arrivals to lattice sites

The cubic cell of silicon has edge $a=0.5431$ nm and contains eight atoms. They lie on four equally spaced (001) planes, with two atoms per area $a^2$ on each. The site density of a plane, the plane spacing and the volume density of sites are therefore

$$
N_s=\frac{2}{a^2},\qquad d=\frac a4,\qquad
\frac{N_s}{d}=\frac{8}{a^3}.
$$

Their values are $N_s=6.781\times10^{14}$ cm$^{-2}$, $d=0.1358$ nm and $8/a^3=4.994\times10^{22}$ cm$^{-3}$. Growth adds $N_sR$ silicon atoms per unit area and time. If all arriving molecules are buried, the number of molecules per silicon atom is

$$
r=\frac{F}{N_sR}
=\frac{3.832\times10^{11}}{6.781\times10^{14}}
=5.65\times10^{-4}.
$$

If each molecule took one lattice site of its own, the fraction of all occupied sites would be $r/(1+r)$. This differs from $r$ by a relative amount of about $r$, or 0.06 per cent, and the difference is dropped from here on.

The concentration follows from the volume density of sites:

$$
c=\frac{8r}{a^3}
=(5.65\times10^{-4})(4.994\times10^{22}\ \text{cm}^{-3})
\approx2.8\times10^{19}\ \text{cm}^{-3}.
$$

At fixed pressure, temperature and growth rate, $r$ varies as $m^{-1/2}$. The other gases give the following values, each for a gas that makes up the whole $10^{-9}$ Torr.

| Gas | Molecules per site | Atoms per site |
|---|---:|---:|
| H$_2$ | $2.1\times10^{-3}$ | $4.2\times10^{-3}$ |
| H$_2$O | $7.0\times10^{-4}$ | $2.1\times10^{-3}$ |
| CO | $5.7\times10^{-4}$ | $1.1\times10^{-3}$ |
| CO$_2$ | $4.5\times10^{-4}$ | $1.4\times10^{-3}$ |

The last column applies if every atom of the molecule remains in the crystal. If water loses its hydrogen and leaves its oxygen, for example, the oxygen content equals the number in the middle column.

All four molecular fractions lie within a factor of $\sqrt{10}$ of $10^{-3}$. The answer to (a) is thus **of order $10^{-3}$ molecules per lattice site**. For a mixture of these gases at the same total pressure, $r$ is the average of the tabulated values weighted by partial pressure, so it stays between the smallest and the largest of them.

The estimate is easy to remember as a comparison of two times. The surface receives a new silicon plane every second. With growth stopped, it would take $1/(rR)=1769$ s, about half an hour, for as many CO molecules to arrive as there are surface sites.

## Solution to (b): sticking, desorption and burial

Let $s$ be the probability that an arriving molecule sticks, and let $k$ be the rate at which an exposed adsorbed molecule desorbs. Denote the number of exposed adsorbed molecules per unit area by $n_a$. Three processes change it:

- Adsorption adds $sF$ per unit area and time.
- Desorption removes $kn_a$.
- Burial removes $Rn_a$, if silicon atoms land at random and each site receives them at the rate $R$.

When $n_a\ll N_s$, the blocking of sites and the burial of one impurity by another can be neglected. The balance is then

$$
\frac{dn_a}{dt}=sF-(k+R)n_a .
$$

Starting from a clean surface, its solution is

$$
n_a(t)=\frac{sF}{k+R}\left[1-e^{-(k+R)t}\right].
$$

The steady state is approached exponentially with the time constant $1/(k+R)$, which is at most one second here. After several time constants $n_a$ is practically constant, and $Rn_a$ impurities and $N_sR$ silicon atoms are built in per unit area and time. The impurity fraction is their ratio:

$$
x=\frac{Rn_a}{N_sR}=\frac{n_a}{N_s}
=\frac{sF}{N_s(k+R)}
=\frac{s\,r}{1+k/R}.
$$

For $s=1$ and $k=0$ this returns $x=r$. Since $s\le1$ and $k\ge0$, the result of (a) is a ceiling on what this channel can contribute, on average over the film, during growth without pauses at the stated pressure, gas temperature and growth rate. Impurities carried by the silicon beam itself are a separate channel and are not covered by it.

Two limits behave differently when the growth rate is changed at fixed pressure and temperatures:

$$
k\ll R:\quad x\simeq\frac{sF}{N_sR},
\qquad\qquad
k\gg R:\quad x\simeq\frac{sF}{N_sk}.
$$

In the first limit nearly every adsorbed molecule is buried, and faster growth dilutes the impurities. In the second, the surface holds a small population set by adsorption and desorption, and each new plane buries a copy of it. Faster growth then does not lower the concentration, as long as $R$ remains far below $k$.

To see where the boundary lies, take an activated desorption rate

$$
k=\nu\,e^{-E/\tau_s},\qquad \tau_s=k_BT_s,
$$

where $T_s$ is the substrate temperature, $E$ the binding energy and $\nu$ an attempt rate. Half of the adsorbed molecules are buried when $k=R$, that is, when

$$
E_{1/2}=\tau_s\ln\frac{\nu}{R}.
$$

With the round value $\nu=10^{13}$ s$^{-1}$ and $T_s=800$ K, $\tau_s=0.0689$ eV and the logarithm is 29.9, so $E_{1/2}\approx2.06$ eV. The change around this energy is steep, because $k$ changes by a factor $e$ for each 0.069 eV. Three round binding energies, which are model parameters and not data for CO on silicon, show this for $s=1$:

- At 1.5 eV, $k=3.6\times10^3$ s$^{-1}$. A fraction $2.8\times10^{-4}$ is buried, and $x=1.6\times10^{-7}$.
- At 2.0 eV, $k=2.5$ s$^{-1}$. A fraction 0.28 is buried, and $x=1.6\times10^{-4}$.
- At 2.5 eV, $k=1.8\times10^{-3}$ s$^{-1}$. A fraction 0.998 is buried, and $x=5.6\times10^{-4}$.

The balance was tested against a stochastic simulation of 100,000 independent columns. In it, silicon atoms and CO molecules arrive at random, and exposed molecules may desorb. Without desorption, 11,309 molecules were buried, which gives $5.654\times10^{-4}$ per occupied site, against $r=5.651\times10^{-4}$. With a binding energy of 2.0 eV, 3,229 were buried. The simulated fraction was $1.616\times10^{-4}$ and the formula gives $1.608\times10^{-4}$. The difference of 0.5 per cent is smaller than the counting uncertainty, $1/\sqrt{3229}\approx1.8$ per cent.

The simulation shares the assumption of random burial, so it does not test that assumption. Suppose instead that each layer is sealed all at once, at intervals $1/R$. A molecule that arrives a time $t$ before sealing survives with probability $e^{-kt}$. Averaging over equally likely arrival times gives the buried fraction

$$
R\int_0^{1/R}e^{-kt}\,dt=\frac{1-e^{-k/R}}{k/R}.
$$

For $k/R=2.52$ this is about 0.36 instead of 0.28. Both expressions tend to one for small $k/R$ and to $R/k$ for large $k/R$. The way in which layers close therefore matters mainly near the boundary, and there it changes the result by tens of per cent, not by orders of magnitude.

## Solution to (c): a concentration target

Without desorption, the concentration of buried molecules is

$$
c=\frac{8}{a^3}\,\frac{sF}{N_sR}
=\frac{8}{a^3}\,\frac{sP}{N_sR\sqrt{2\pi m\tau}} .
$$

For a given gas, gas temperature and growth rate, a target $c_t$ therefore limits the product $sP$:

$$
sP\le \frac{a^3c_t}{8}\,N_sR\sqrt{2\pi m\tau}.
$$

Take CO and $c_t=10^{16}$ cm$^{-3}$. At $10^{-9}$ Torr the sticking probability may be at most

$$
s=\frac{10^{16}}{2.82\times10^{19}}=3.5\times10^{-4}.
$$

If instead $s=1$, the partial pressure may be at most $3.5\times10^{-13}$ Torr. At a given growth rate and without desorption, low pressure is thus one of two ways to meet the target; the other is a residual gas whose components rarely stick. A reading of total pressure alone cannot tell which gases contribute to the product $sP$.

## Solution to (c): a pause in growth

During a pause $R=0$, and burial stops while adsorption continues. If molecules stick with unit probability and do not desorb, the surface collects in 60 s

$$
Ft=(3.832\times10^{11})(60)\approx2.3\times10^{13}\ \text{cm}^{-2},
$$

or 0.034 molecules per surface site. This equals the contamination of 60 monolayers grown at one per second, but it is placed at a single interface. An average over a thick film would hide this sheet, although its local density is 60 times that of a normally grown plane.

Desorption limits the sheet. Let $R_0$ be the growth rate before the pause. If growth had reached its steady state, the pause begins with $n_a=sF/(k+R_0)$, and with $R=0$ the balance then gives

$$
n_a(t)=\frac{sF}{k}\left(1-\frac{R_0}{k+R_0}\,e^{-kt}\right),
$$

which saturates at $sF/k$. For the 2.0 eV case, $k=2.52$ s$^{-1}$ and $s=1$, so the surface saturates at $5.65\times10^{-4}/2.52\approx2.2\times10^{-4}$ molecules per site, and a longer pause adds nothing more. Strongly bound species are the ones for which pauses are costly.

## What the estimate leaves out

**Gas temperature.** At fixed pressure $F\propto T^{-1/2}$. Gas at 77 K would strike the surface 1.97 times as often as gas at 300 K. If the number density were held fixed instead, $F\propto T^{1/2}$ and the colder gas would strike about half as often. Either choice changes the estimate by about a factor of two.

**Collisions in the gas.** A molecule of effective diameter $d_m$ meets others at the rate $n\pi d_m^2\,\bar v_{\rm rel}$. The difference of two independent Maxwell velocities has twice the variance in each component, so $\bar v_{\rm rel}=\sqrt2\,\bar v$, and the mean free path is

$$
\lambda=\frac{\bar v}{n\pi d_m^2\,\bar v_{\rm rel}}
=\frac{1}{\sqrt2\,\pi d_m^2\,n}.
$$

A rough diameter of 0.37 nm gives $\lambda\approx5\times10^4$ m, some $10^5$ times a chamber size of 0.5 m. The silicon beam is denser than the residual gas. For an assumed beam speed of 1 km/s, its density near the substrate is $6.8\times10^{14}/10^5\approx7\times10^9$ cm$^{-3}$, about 200 times that of the CO. If the same diameter is used for encounters with silicon atoms, and the speed of the molecules relative to the beam is included, the path of a CO molecule in the beam is about 150 m, still far longer than the chamber.

**Surface chemistry.** The model has a single sticking probability and a single desorption rate. A real molecule may break up, with fragments that leave at different rates, and its sticking may depend on coverage. Impurities may also exchange places with newly arrived silicon and ride upwards on the growing surface. Such segregation shifts them in depth and gives them more time to desorb. None of these effects is calculated here.

**Comparison with real growth.** A growth speed of 0.136 nm/s and a substrate at 800 K are ordinary for silicon molecular-beam epitaxy. A residual pressure of $10^{-9}$ Torr is on the high side for a well-baked idle chamber, which can reach $10^{-10}$ Torr or less, but it is a plausible total pressure with hot sources running. The assumption of unit sticking can fail badly. Molecular hydrogen is often a large part of the residual gas, and it sticks to hot silicon with a probability far below one. The contamination falls in proportion: a gas with $s=10^{-3}$ contributes a thousandth of its entry in the table. The value $2.8\times10^{19}$ cm$^{-3}$ is therefore a ceiling for the average CO content of a film grown without pauses under the stated conditions, not a forecast of its impurity content. Nor is it a carrier density, since a buried atom need not act as a donor or an acceptor.

The numerical output below lists the main values.

## Values computed for the example and the checks

```
residual pressure: 1.0e-09 Torr
gas temperature: 300 K
substrate temperature: 800 K
growth rate: 1.0 monolayer/s
CO molecular mass: 28.01 u
silicon lattice parameter: 0.5431 nm
(001) plane spacing: 0.1358 nm
growth speed: 0.1358 nm/s
surface site density: 6.781e+14 cm^-2
volume site density: 4.994e+22 cm^-3
CO gas density: 3.219e+07 cm^-3
CO flux: 3.832e+11 cm^-2 s^-1
host atom flux retained: 6.781e+14 cm^-2 s^-1
CO molecules per lattice site, unit sticking: 5.651e-04
CO molecule concentration: 2.822e+19 cm^-3
time for one CO per surface site: 1769 s
H2: 2.11e-03 molecules/site, 4.21e-03 atoms/site
H2O: 7.05e-04 molecules/site, 2.11e-03 atoms/site
CO: 5.65e-04 molecules/site, 1.13e-03 atoms/site
CO2: 4.51e-04 molecules/site, 1.35e-03 atoms/site
simulation, no desorption: 5.654e-04 per site
simulated impurities counted, no desorption: 11309
simulation, 2.0 eV binding: 1.616e-04 per site
formula, 2.0 eV binding: 1.608e-04 per site
simulated impurities counted, 2.0 eV: 3229
desorption prefactor: 1.0e+13 s^-1
binding 1.5 eV: desorption 3.55e+03 s^-1, kept 2.81e-04
binding 2.0 eV: desorption 2.52e+00 s^-1, kept 2.84e-01
binding 2.5 eV: desorption 1.78e-03 s^-1, kept 9.98e-01
binding energy for half kept: 2.064 eV
chosen impurity target: 1.0e+16 cm^-3
sticking probability meeting target: 3.54e-04
unit-sticking pressure meeting target: 3.54e-13 Torr
flux at 77 K over flux at 300 K, same pressure: 1.97
rough molecular diameter: 0.37 nm
mean free path: 5.1e+04 m
rough chamber size: 0.5 m
chamber size over mean free path: 9.8e-06
growth pause: 60 s
CO collected in pause: 2.30e+13 cm^-2
CO per surface site in pause: 0.034
```
